**Odd-mode strength and even-mode width of d-d transitions**

The program tests the law that a parity-forbidden transition has summed squared dipole $(m_1^2/2)\coth(w_u/2kT)$, where $m_1$ is the dipole per unit odd coordinate and $w_u$ the odd-mode quantum. It diagonalizes a three-state vibronic Hamiltonian and asserts agreement within 3% with this law and, when a frozen odd distortion $q_0$ is added, with $m_1^2[q_0^2+\tfrac12\coth(w_u/2kT)]$. Explicit sums over vibrational lines are asserted to reproduce the oscillator strength, band centre, variance, zero-phonon fractions and residual thermal spread. A diagonalization of all 120 $d^3$ determinants supplies the $e_g$ occupancies, and the Huang-Rhys factor $S$ obtained from them is asserted against a numerical derivative of the level energies with bond length at fixed Racah parameters $B$ and $C$. The output gives $S=2.84$ for $^4A_2\to{}^4T_2$ and $S=0.0025$ for the spin flip $^4A_2\to{}^2E$. Between 5 and 300 K the vibronic electric-dipole oscillator strength of the broad band, without a frozen distortion, grows by a factor 1.85. The even-mode zero-phonon fraction of the spin flip stays above 0.99 when its transition dipole is taken as independent of the even coordinate. All parameters are round model values, so the numbers illustrate the mechanism and do not describe ruby quantitatively.

## Verification by program

```python
# Result under test: a parity-forbidden d-d band, made allowed by an odd mode
# of quantum w_u, has summed squared dipole (m1^2/2) coth(w_u/2kT), whereas its
# width in this model comes mainly from one even mode of Huang-Rhys factor S.
# At fixed B and C,
# S follows from the change of e_g occupancy: one for 4A2->4T2 of d3, nearly zero
# for the spin flip 4A2->2E.
# Symbols: energies in cm^-1; q = dimensionless coordinate, H = w(p^2+q^2)/2;
# DELTA = 10Dq; B, C = Racah parameters; ZETA = spin-orbit constant;
# R0 = metal-ligand distance; V = odd-mode coupling to an odd state at E_ODD;
# MU = dipole length between even and odd states; q0 = frozen odd distortion.
from itertools import combinations, product
import numpy as np
from scipy import constants as const
from scipy.special import iv
from sympy.physics.wigner import gaunt

WAVENUMBER = const.h * const.c * 100.0          # joule per cm^-1
K_B = const.k / WAVENUMBER                      # cm^-1 per kelvin
DELTA, B, C, ZETA = 18000.0, 700.0, 3000.0, 200.0
R0, LIGAND_MASS = 2.0, 16.0                     # angstrom, atomic mass units
W_ODD, W_EVEN, STIFF = 250.0, 500.0, 10.0
E_ODD, V, MU = 60000.0, 300.0, 0.5              # cm^-1, cm^-1, angstrom
T_LOW, T_HIGH = 5.0, 300.0


def coth_factor(w, T):
    return 1.0 / np.tanh(w / (2 * K_B * T))


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# ---------- d3 ion: all 120 determinants ----------
dets = {k: list(combinations(range(10), k)) for k in (1, 2, 3)}


def annihilators(k):
    row = {d: i for i, d in enumerate(dets[k - 1])}
    ops = np.zeros((10, len(dets[k - 1]), len(dets[k])))
    for col, d in enumerate(dets[k]):
        for pos, orb in enumerate(d):
            ops[orb, row[d[:pos] + d[pos + 1:]], col] = (-1) ** pos
    return ops


c3, c2 = annihilators(3), annihilators(2)


def one_body(h):
    return np.einsum('ij,iap,jaq->pq', h, c3, c3, optimize=True)


def spin_orbital(m, s):                         # s = 0 up, s = 1 down
    return 2 * (m + 2) + s


angular = {}
for k, m, mp in product((2, 4), range(-2, 3), range(-2, 3)):
    value = 0.0
    if abs(m - mp) <= k:
        value = float(gaunt(2, k, 2, -m, m - mp, mp))
    angular[k, m, mp] = (-1) ** m * np.sqrt(4 * np.pi / (2 * k + 1)) * value


def coulomb_matrix(racah_b, racah_c):
    slater = {2: 49 * racah_b + 7 * racah_c, 4: 12.6 * racah_c}
    H = np.zeros((120, 120))
    for m1, m2, m3 in product(range(-2, 3), repeat=3):
        m4 = m1 + m2 - m3
        if abs(m4) > 2:
            continue
        v = sum(slater[k] * angular[k, m1, m3] * angular[k, m4, m2]
                for k in (2, 4))
        for s, t in product((0, 1), repeat=2):
            a, b = spin_orbital(m1, s), spin_orbital(m2, t)
            c, d = spin_orbital(m3, s), spin_orbital(m4, t)
            H += 0.5 * v * (c2[b] @ c3[a]).T @ (c2[d] @ c3[c])
    return H


eg_vectors = np.zeros((5, 2))
eg_vectors[2, 0] = 1.0
eg_vectors[[0, 4], 1] = np.sqrt(0.5)
N_EG = one_body(np.kron(eg_vectors @ eg_vectors.T, np.eye(2)))
raise_h, sz_h, so_h = np.zeros((10, 10)), np.zeros((10, 10)), np.zeros((10, 10))
for m in range(-2, 3):
    up, down = spin_orbital(m, 0), spin_orbital(m, 1)
    raise_h[up, down] = 1.0
    sz_h[up, up], sz_h[down, down] = 0.5, -0.5
    so_h[up, up], so_h[down, down] = 0.5 * m, -0.5 * m
    if m < 2:
        higher = spin_orbital(m + 1, 1)
        so_h[higher, up] = so_h[up, higher] = 0.5 * np.sqrt(6 - m * (m + 1))
S_PLUS, S_Z, SPIN_ORBIT = one_body(raise_h), one_body(sz_h), one_body(so_h)
S2 = S_PLUS.T @ S_PLUS + S_Z @ S_Z + S_Z
COULOMB = coulomb_matrix(B, C)
PENALTY = 1e8                                   # separates doublets from quartets


def group_mean(vectors, operator):
    return np.trace(vectors.T @ operator @ vectors) / vectors.shape[1]


def d3_levels(delta):
    E, vec = np.linalg.eigh(delta * N_EG + COULOMB + PENALTY * S2)
    E[:80] -= 0.75 * PENALTY
    E[80:] -= 3.75 * PENALTY
    return E, vec


def gaps(delta):
    E, _ = d3_levels(delta)
    ground = E[80:84].mean()
    return np.array([E[84:96].mean() - ground, E[:4].mean() - ground])


E_free, _ = d3_levels(0.0)
assert close(E_free[108:].mean() - E_free[80:108].mean(), 15 * B, 1e-6)
E_d3, vec_d3 = d3_levels(DELTA)
assert np.ptp(E_d3[:4]) < 1e-3 and E_d3[4] - E_d3[3] > 10
assert np.ptp(E_d3[84:96]) < 1e-3 and E_d3[96] - E_d3[95] > 10
gap_T2, gap_E = gaps(DELTA)
assert close(gap_T2, DELTA, 1e-7)
assert abs(gaps(1e7)[1] - (9 * B + 3 * C)) < 5  # strong-field limit
n_ground = group_mean(vec_d3[:, 80:84], N_EG)
dN = np.array([group_mean(vec_d3[:, 84:96], N_EG),
               group_mean(vec_d3[:, :4], N_EG)]) - n_ground
assert abs(dN[0] - 1) < 1e-6 and 0 < dN[1] < 0.1

# Even-mode displacement: occupancy formula against derivative of level energies
omega_even = W_EVEN * WAVENUMBER / const.hbar
length = np.sqrt(const.hbar / (6 * LIGAND_MASS * const.atomic_mass
                               * omega_even)) / const.angstrom
shift = 5 * DELTA * dN * length / (R0 * W_EVEN)
S_HR = shift ** 2 / 2
step = 1e-3
slope = (gaps(DELTA * (R0 / (R0 + step)) ** 5)
         - gaps(DELTA * (R0 / (R0 - step)) ** 5)) / (2 * step)
S_direct = 0.5 * (slope * length / W_EVEN) ** 2
assert np.allclose(S_HR, S_direct, rtol=1e-3, atol=0)


def spin_orbit_mixing(zeta):
    E, vec = np.linalg.eigh(DELTA * N_EG + COULOMB + zeta * SPIN_ORBIT)
    assert np.ptp(E[4:8]) < 1e-3
    quartet = (group_mean(vec[:, 4:8], S2) - 0.75) / 3
    occupancy = group_mean(vec[:, 4:8], N_EG) - group_mean(vec[:, :4], N_EG)
    return quartet, occupancy


quartet_weight, dN_so = spin_orbit_mixing(ZETA)
assert abs(spin_orbit_mixing(20.)[0] / spin_orbit_mixing(10.)[0] - 4) < 0.2
assert dN_so < 0.1


# ---------- odd-mode activation from a three-state vibronic Hamiltonian ----------
def position(size):
    off = np.sqrt(np.arange(1, size) / 2)
    return np.diag(off, 1) + np.diag(off, -1)


def vibronic_strength(T, q0):
    size = 30
    one = np.eye(size)
    to_odd = np.zeros((3, 3))
    to_odd[:2, 2] = to_odd[2, :2] = 1.0
    H = np.kron(np.diag([0.0, DELTA, E_ODD]), one)
    H += np.kron(np.eye(3), np.diag(W_ODD * (np.arange(size) + 0.5)))
    H += V * np.kron(to_odd, position(size) + q0 * one)
    E, vec = np.linalg.eigh(H)
    dipole = vec.T @ (MU * np.kron(to_odd, one)) @ vec
    p = np.exp(-(E[:size] - E[0]) / (K_B * T))
    block = dipole[size:2 * size, :size] ** 2
    return (block @ (p / p.sum())).sum(), block[0, 0]


m1 = -MU * V * (1 / (E_ODD - DELTA) + 1 / E_ODD)
q0 = np.sqrt(0.5)
vib = {}
for distortion in (0.0, q0):
    for T in (T_LOW, 150.0, T_HIGH):
        total, origin = vibronic_strength(T, distortion)
        law = m1 ** 2 * (distortion ** 2 + coth_factor(W_ODD, T) / 2)
        assert close(total, law, 0.03)          # finite-gap and softening terms
        vib[distortion, T] = total
    if distortion == 0.0:
        assert origin < 1e-20                   # parity forbids an electric-dipole origin
    else:
        assert origin > 0.1 * m1 ** 2           # static odd field allows it
growth = vib[0.0, T_HIGH] / vib[0.0, T_LOW]
growth_static = vib[q0, T_HIGH] / vib[q0, T_LOW]
coth_growth = coth_factor(W_ODD, T_HIGH) / coth_factor(W_ODD, T_LOW)
static_law = (1 + coth_factor(W_ODD, T_HIGH)) / (1 + coth_factor(W_ODD, T_LOW))
assert close(growth, coth_growth, 0.02)
assert close(growth_static, static_law, 0.02)


# ---------- explicit vibrational lines ----------
def lines(w, displacement, stiffness, operator, T):
    size = 60
    q, n = position(size), np.arange(size)
    H = np.diag(w * (n + 0.5) + w * displacement ** 2 / 2)
    H = H - w * displacement * q + 0.5 * stiffness * q @ q
    E, vec = np.linalg.eigh(H)
    amplitude = vec.T @ (q if operator == 'q' else np.eye(size))
    p = np.exp(-w * n / (K_B * T))
    weight = amplitude ** 2 * (p / p.sum())
    energy = E[:, None] - w * (n + 0.5)
    keep = weight > 1e-13
    return energy[keep], weight[keep]


strength_unit = (2 * const.m_e * WAVENUMBER * const.angstrom ** 2
                 / const.hbar ** 2)
table = []
for T in (T_LOW, 100.0, 200.0, T_HIGH):
    e_even, p_even = lines(W_EVEN, shift[0], 0.0, '1', T)
    e_odd, p_odd = lines(W_ODD, 0.0, 0.0, 'q', T)
    energy = (DELTA - S_HR[0] * W_EVEN + e_even[:, None] + e_odd).ravel()
    weight = m1 ** 2 * np.outer(p_even, p_odd).ravel()
    total = weight.sum()
    mean = (energy * weight).sum() / total
    variance = ((energy - mean) ** 2 * weight).sum() / total
    f_sum = strength_unit * (energy * weight).sum()
    ct = coth_factor(W_ODD, T)
    assert close(total, m1 ** 2 * ct / 2, 1e-6)
    assert abs(mean - (DELTA + W_ODD / ct)) < 1e-2
    variance_law = (S_HR[0] * W_EVEN ** 2 * coth_factor(W_EVEN, T)
                    + W_ODD ** 2 * (1 - 1 / ct ** 2))
    assert close(variance, variance_law, 1e-5)
    f_law = strength_unit * m1 ** 2 / 2 * (DELTA * ct + W_ODD)
    assert close(f_sum, f_law, 1e-6)
    table.append((T, ct, f_sum, mean, np.sqrt(variance)))

zero_phonon = {}
for i, T in product((0, 1), (T_LOW, T_HIGH)):
    e, p = lines(W_EVEN, shift[i], 0.0, '1', T)
    fraction = p[abs(e) < 1].sum()
    x = W_EVEN / (2 * K_B * T)
    law = np.exp(-S_HR[i] / np.tanh(x)) * iv(0, S_HR[i] / np.sinh(x))
    assert close(fraction, law, 1e-6)
    zero_phonon[i, T] = fraction

# Thermal spread of a zero-phonon group when the even mode stiffens
d_w = np.sqrt(W_EVEN * (W_EVEN + STIFF)) - W_EVEN
spread = {}
for T in (100.0, T_HIGH):
    e, p = lines(W_EVEN, 0.0, STIFF, '1', T)
    near = abs(e) < W_EVEN / 2
    e, p = e[near], p[near] / p[near].sum()
    spread[T] = np.sqrt((p * (e - (p * e).sum()) ** 2).sum())
    n_bar = 1 / np.expm1(W_EVEN / (K_B * T))
    assert close(spread[T], d_w * np.sqrt(n_bar * (n_bar + 1)), 0.01)

# ---------- numbers for the text ----------
print(f"10Dq = {DELTA:.0f} cm^-1")
print(f"Racah B = {B:.0f} cm^-1, C = {C:.0f} cm^-1")
print(f"spin-orbit constant = {ZETA:.0f} cm^-1")
print(f"metal-ligand distance = {R0:.2f} angstrom")
print(f"ligand mass = {LIGAND_MASS:.1f} u")
print(f"odd quantum = {W_ODD:.0f} cm^-1, even quantum = {W_EVEN:.0f} cm^-1")
print(f"odd electronic state at {E_ODD:.0f} cm^-1")
print(f"odd-mode coupling V = {V:.0f} cm^-1, dipole length = {MU:.2f} angstrom")
print(f"kT at {T_HIGH:.0f} K = {K_B * T_HIGH:.2f} cm^-1")
print(f"induced dipole length |m1| = {abs(m1):.6f} angstrom")
print(f"bond length per unit even q = {length:.5f} angstrom")
for i, name, gap in ((0, "4T2", gap_T2), (1, "2E", gap_E)):
    print(f"{name}: vertical energy = {gap:.1f} cm^-1")
    print(f"{name}: e_g occupancy change = {dN[i]:.5f} electrons")
    print(f"{name}: bond-length change = {shift[i] * length:.5f} angstrom")
    print(f"{name}: displacement = {shift[i]:.5f}, S = {S_HR[i]:.6f} (no unit)")
    for T in (T_LOW, T_HIGH):
        print(f"{name}: zero-phonon fraction at {T:.0f} K = "
              f"{zero_phonon[i, T]:.5f}")
print(f"strong-field 2E energy 9B+3C = {9 * B + 3 * C:.0f} cm^-1")
print(f"2E quartet weight from spin-orbit = {quartet_weight:.6f}")
print(f"2E occupancy change with spin-orbit = {dN_so:.5f} electrons")
for T, ct, f_sum, mean, rms in table:
    print(f"4T2 band {T:.0f} K: coth = {ct:.4f}, f = {f_sum:.4e} (no unit)")
    print(f"4T2 band {T:.0f} K: centre = {mean:.1f}, rms = {rms:.1f} cm^-1")
print(f"oscillator-strength growth 5 to 300 K = {table[-1][2] / table[0][2]:.4f}")
print(f"coth growth 5 to 300 K = {coth_growth:.4f}")
print(f"vibronic diagonalization growth = {growth:.4f}")
print(f"frozen odd distortion q0 = {q0:.4f} (no unit)")
print(f"growth with static distortion, law = {static_law:.4f}")
print(f"growth with static distortion, diagonalized = {growth_static:.4f}")
print(f"even-mode stiffness change = {STIFF:.0f} cm^-1")
print(f"even-quantum change = {d_w:.3f} cm^-1")
for T in spread:
    print(f"zero-phonon rms spread at {T:.0f} K = {spread[T]:.3f} cm^-1")
print("verified")
```

Running it gives:

```
10Dq = 18000 cm^-1
Racah B = 700 cm^-1, C = 3000 cm^-1
spin-orbit constant = 200 cm^-1
metal-ligand distance = 2.00 angstrom
ligand mass = 16.0 u
odd quantum = 250 cm^-1, even quantum = 500 cm^-1
odd electronic state at 60000 cm^-1
odd-mode coupling V = 300 cm^-1, dipole length = 0.50 angstrom
kT at 300 K = 208.51 cm^-1
induced dipole length |m1| = 0.006071 angstrom
bond length per unit even q = 0.02650 angstrom
4T2: vertical energy = 18000.0 cm^-1
4T2: e_g occupancy change = 1.00000 electrons
4T2: bond-length change = 0.06322 angstrom
4T2: displacement = 2.38526, S = 2.844725 (no unit)
4T2: zero-phonon fraction at 5 K = 0.05815
4T2: zero-phonon fraction at 300 K = 0.06943
2E: vertical energy = 14175.3 cm^-1
2E: e_g occupancy change = 0.02965 electrons
2E: bond-length change = 0.00187 angstrom
2E: displacement = 0.07072, S = 0.002501 (no unit)
2E: zero-phonon fraction at 5 K = 0.99750
2E: zero-phonon fraction at 300 K = 0.99700
strong-field 2E energy 9B+3C = 15300 cm^-1
2E quartet weight from spin-orbit = 0.003811
2E occupancy change with spin-orbit = 0.03343 electrons
4T2 band 5 K: coth = 1.0000, f = 1.0946e-05 (no unit)
4T2 band 5 K: centre = 18250.0, rms = 843.3 cm^-1
4T2 band 100 K: coth = 1.0564, f = 1.1555e-05 (no unit)
4T2 band 100 K: centre = 18236.7, rms = 847.8 cm^-1
4T2 band 200 K: coth = 1.3968, f = 1.5230e-05 (no unit)
4T2 band 200 K: centre = 18179.0, rms = 884.2 cm^-1
4T2 band 300 K: coth = 1.8633, f = 2.0266e-05 (no unit)
4T2 band 300 K: centre = 18134.2, rms = 947.6 cm^-1
oscillator-strength growth 5 to 300 K = 1.8515
coth growth 5 to 300 K = 1.8633
vibronic diagonalization growth = 1.8686
frozen odd distortion q0 = 0.7071 (no unit)
growth with static distortion, law = 1.4316
growth with static distortion, diagonalized = 1.4310
even-mode stiffness change = 10 cm^-1
even-quantum change = 4.975 cm^-1
zero-phonon rms spread at 100 K = 0.136 cm^-1
zero-phonon rms spread at 300 K = 1.650 cm^-1
verified
```
